\section*{Why an ECP Valence Density Needs a Core Before QTAIM Analysis}

\section{Definitions and conventions}

Hartree atomic units are used, so densities are in bohr$^{-3}$ and Laplacians of densities in bohr$^{-5}$. In the quantum theory of atoms in molecules (QTAIM), the electron density $\rho(\mathbf r)$ is analysed through its critical points, where $\nabla\rho=0$. A critical point is classified by its signature $\sigma$, the sum of the signs of the three eigenvalues of the Hessian matrix $H_{ij}=\partial_i\partial_j\rho$. If no eigenvalue vanishes, the point is a maximum ($\sigma=-3$), a bond point ($-1$), a ring point ($+1$) or a cage point, which is a local minimum ($+3$). Each maximum collects the uphill gradient paths of one region, its basin. In the usual case there is one maximum per nucleus, and the basin is the atom.

An effective core potential (ECP) replaces the core electrons. The calculation then returns pseudo-orbitals $\phi_i$ for the remaining electrons and, for a closed-shell determinant, the valence density
\begin{equation}
\rho_v(\mathbf r)=2\sum_i|\phi_i(\mathbf r)|^2 .
\end{equation}
The example is zinc with the potential ccECP, which removes ten electrons per atom ($1s^22s^22p^6$) and keeps $3s$, $3p$, $3d$ and $4s$. The molecule is the bare unit Zn$_2^{2+}$, with its nuclei on the $z$ axis at $z=\pm2.20$ bohr. This separation is chosen, not optimized.

\section{The belief and its appeal}

The belief is this: a good ECP gives good valence orbitals, bonding is a matter of valence electrons, and so $\rho_v$ can go straight into a QTAIM analysis. If the missing core did any harm, the Poincar\'e--Hopf count of critical points would reveal it.

Part of this is right. At the midpoint of Zn$_2^{2+}$, restricted Hartree--Fock with ccECP gives $\rho_v=0.0616$ and a Laplacian of $0.0521$. The all-electron reference, Hartree--Fock with the spin-free X2C Hamiltonian, gives $0.0619$ and $0.0514$. Relative to that reference the differences are about $0.6\,\%$ and $1.5\,\%$. Both densities have a bond point there, and both pass the Poincar\'e--Hopf count. Yet the valence density has four maxima for two atoms, and none of them is at a nucleus.

\section{What the valence density does at a nucleus}

Consider first the all-electron case, nonrelativistic and with a point nucleus of charge $Z$. For an $s$ orbital, the terms of the radial equation that diverge as $1/r$ are $-s'(0)/r$ from the kinetic energy and $-Zs(0)/r$ from the attraction. They must cancel, so $s'(0)=-Zs(0)$. The density $2s^2$ has slope $4ss'=-2Z(2s^2)$ at the nucleus. Orbitals with $l\ge1$ vanish there and contribute no linear term to a spherical density. The total density therefore falls in every direction from a cusp. A Gaussian basis rounds the cusp into a smooth maximum.

The potential ccECP is finite at the nucleus, so the pseudo-orbitals have no cusp. Close to the nucleus of a free atom,
\begin{equation}
s(r)=s_0+s_2r^2+\dots,\qquad p_i(\mathbf r)=c\,x_i+\dots,
\end{equation}
while $d$ orbitals start at second order in the coordinates and add to the density only from $r^4$ on. A doubly occupied $s$ orbital gives $2s^2=2s_0^2+4s_0s_2r^2+\dots$. The filled $p$ shell gives $2c^2(x^2+y^2+z^2)=2c^2r^2$. Hence
\begin{equation}
\rho_v(r)=2\sum_s s_0^2+B\,r^2+\dots,\qquad
B=4\sum_s s_0s_2+2c^2 .
\label{eq:B}
\end{equation}
Since $\nabla^2r^2=6$, the Laplacian at the nucleus is $6B$.

The $p$ term is positive. The sign of $s_0s_2$ follows from a model in which the $s$ electron feels a regular local potential $W(r)$. At the origin, $-\tfrac12\nabla^2s+Ws=\varepsilon s$ becomes $-3s_2+W(0)s_0=\varepsilon s_0$, so that
\begin{equation}
s_0s_2=\tfrac13\,[W(0)-\varepsilon]\,s_0^2 .
\end{equation}
If the potential is repulsive enough at the centre that $W(0)>\varepsilon$, this is positive and the nucleus is a minimum. If $W(0)<\varepsilon$, the $s$ term is negative, and a valence density may then keep a small nuclear maximum. The lack of a maximum is thus conditional, and elements treated without an ECP, such as all-electron hydrogen, are not affected.

Hartree--Fock exchange is not a local potential, so the sign of $B$ has to be computed from the actual orbitals. The calculation gives the total Laplacian $6B$; the $s$ and $p$ terms are not separated. For the zinc atom the computed Laplacian at the nucleus is $+29.3$, and the nucleus is a minimum with $\rho_v=0.0016$. Because the density rises from the centre and vanishes at large distance, it must have a maximum in between. That maximum lies on a sphere of radius $0.391$ bohr, where $\rho_v=8.50$.

The small central hole demands a good basis. In a coarser basis the Laplacian at the nucleus is $-10.3$, which makes the nucleus a maximum. The $3s$ orbital has not changed sign there: its value at the nucleus is $0.11$ of its extreme value, against $0.04$ in the better basis. By Eq.~(\ref{eq:B}), a negative $B$ requires $\sum_s s_0s_2<0$, so the $s$ curvature is negative in that basis. The better basis, with more closely spaced and tighter $s$ functions and one more $p$ function, lowers the energy by $225.2326-225.1815=0.051$ hartree and reverses the sign of $B$. Its result is preferred for that reason. The magnitude $+29.3$ is not converged: still larger even-tempered bases keep the Laplacian positive but give values of about $16$ to $18$. The central density is not converged either and drops to about $0.0013$ to $0.0015$ in those bases, while the shell radius stays at $0.39$ bohr. Only the sign is used below.

\section{Why the count raises no alarm}

The Poincar\'e--Hopf theorem applies to the field $-\nabla\rho$, which points outward on a large sphere around the molecule because the density decays. The indices of its zeros then add up to the Euler characteristic of a ball, which is 1. The index of a nondegenerate zero is the sign of $\det(-H)$, that is $(-1)^m$, where $m$ is the number of positive eigenvalues of $H$, the directions in which $\rho$ ascends. Therefore
\begin{equation}
n_{-3}-n_{-1}+n_{+1}-n_{+3}=1 ,
\label{eq:PH}
\end{equation}
where $n_\sigma$ is the number of points with signature $\sigma$.

The free atom has a whole sphere of maxima, so the rule must cover critical surfaces and curves. Let $C$ be such a set, with $m$ ascending directions normal to it. Add to $\rho$ a small function that varies along $C$. Only isolated points of $C$ survive, and a point with $k$ ascending directions along $C$ has index $(-1)^{m+k}$. The sum of $(-1)^k$ over these points is the Euler characteristic $\chi(C)$, so $C$ contributes $(-1)^m\chi(C)$. A sphere has $\chi=2$ and a circle has $\chi=0$.

For the valence-only atom, the sphere of maxima has $m=0$ and contributes $+2$, and the central minimum contributes $-1$. The total is $2-1=1$, the same as for a single nuclear maximum.

In a linear molecule the sphere is distorted and its degeneracy is lifted. What remains are the two poles on the axis and possibly circles around it. Each pole is a maximum in the radial direction, and by axial symmetry its two transverse curvatures are equal. If they are negative, $\sigma=-3$; if they are positive, $\sigma=-1+1+1=+1$. Both kinds enter Eq.~(\ref{eq:PH}) with $+1$, and circles enter with zero. Each atom again gives $1+1-1=1$. The count is blind to the missing core because a nuclear maximum and a minimum wrapped in a shell of maxima have the same total index.

\section{The spurious points in Zn$_2^{2+}$}

For $z\ge0$, the valence density has these critical points on the axis:
\begin{center}
\begin{tabular}{rrr}
$z$ (bohr) & $\sigma$ & $\rho_v$ (bohr$^{-3}$)\\
\hline
0.000 & $-1$ & 0.0616\\
1.809 & $-3$ & 8.61\\
2.200 & $+3$ & 0.0016\\
2.591 & $-3$ & 8.48
\end{tabular}
\end{center}
The two maxima lie $2.200-1.809=0.391$ and $2.591-2.200=0.391$ bohr from the nucleus, the radius of the atomic shell. With the mirror images there are seven axial points: four maxima, one bond point and two cage points. Equation~(\ref{eq:PH}) gives $4-1-2=1$, as it must.

Both poles of a shell are maxima. On the way from one to the other along the shell, the density must pass through a minimum, so there must be an odd number of critical circles between them. The search finds one, with radius $0.370$ bohr at $z=2.327$ bohr. Its distance from the nucleus is $\sqrt{0.370^2+0.127^2}=0.391$ bohr, so it lies on the same shell. The density varies by less than $2\,\%$ along the shell, so the position of the circle on it depends on the basis and should not be read as a converged value.

The consequences for QTAIM are serious. Four maxima mean four basins for two atoms. The path that climbs from the bond point along the axis ends at $z=1.809$ bohr, short of the nucleus. An atomic charge taken from one such basin would describe a part of a zinc atom.

\section{Adding the core}

In an all-electron determinant the density is the sum of a core part and a valence part. The remedy is to add a fitted atomic core density to the density of the ECP calculation. Here the core density of the free all-electron atom, from its $1s$, $2s$ and $2p$ orbitals, is fitted by
\begin{equation}
\rho_c(r)=\sum_k c_k e^{-a_kr^2},\qquad
\sum_k c_k\left(\frac{\pi}{a_k}\right)^{3/2}=10 .
\end{equation}
The second relation fixes the number of core electrons, since each Gaussian integrates to $(\pi/a_k)^{3/2}$. With 13 Gaussians, the largest error found between the fitting points is $2.3\,\%$ of the core density, wherever that density exceeds $0.1$. One copy of $\rho_c$ is placed on each nucleus. This assumes that bonding leaves the core nearly unchanged.

The condition for success concerns slopes. Along a ray from the nucleus, the total density falls if
\begin{equation}
\rho_c'+\rho_v'<0\quad\Longleftrightarrow\quad-\rho_c'>\rho_v' .
\label{eq:slope}
\end{equation}
This is demanding only where the valence density rises, from the central hole up to its shell. If it holds throughout that region, the radial derivative has no zero there and the shell of maxima cannot survive. In Zn$_2^{2+}$, on a grid of directions and of distances from $0.01$ to $0.8$ bohr, the core falls more than nine times as fast as the valence density rises; the smallest ratio found is $9.17$.

Very close to the nucleus the core slope itself tends to zero, while a molecule may leave a small valence gradient $g$ along the axis. With $\zeta$ the distance from the nucleus along $z$ and $K>0$ the downward curvature of the total density, $\rho\approx\rho(0)+g\zeta-\tfrac12K\zeta^2$. The maximum moves to $\zeta=g/K$ but does not disappear. The steep core makes $K$ large, and the computed maximum is at $z=2.20000$ bohr.

The corrected density has three axial critical points, a maximum at each nucleus and the bond point between them, and the search finds no circles. The all-electron density of the molecule has the same pattern. The agreement is not built in, because the fit uses the free atom alone. At the midpoint the added core amounts to $7\times10^{-12}$, so the bond-point values quoted earlier are unchanged.

\section{What is restored and what is not}

The topology is recovered, but the density inside the core region is not recovered accurately. For the free atom, in bohr$^{-3}$:
\begin{center}
\begin{tabular}{rrrr}
$r$ (bohr) & $\rho_v$ & $\rho_v+\rho_c$ & all-electron\\
\hline
0.0 & 0.0016 & 20154 & 20436\\
0.1 & 0.648 & 234.7 & 258.1\\
0.3 & 7.49 & 20.7 & 19.1\\
0.5 & 7.40 & 7.75 & 7.51\\
1.0 & 0.918 & 0.918 & 0.923
\end{tabular}
\end{center}
At $r=0.1$ bohr the sum is too small by $23.4$, or $9\,\%$ of the all-electron value. The fit can account for at most about $0.023\times240\approx5.5$ of this. The rest is the difference between the true valence orbitals, which have inner lobes in the core region, and the smooth pseudo-orbitals. At $1.0$ bohr the deviation is about $0.5\,\%$, which is within the error of the basis sets. The entries at $r=0$ for the sum and the all-electron density are set by the tightest $s$ function: for a scalar-relativistic Hamiltonian with a point nucleus the density there keeps growing as tighter functions are added. Properties that depend on the density at or near the nucleus should therefore not be taken from the corrected density.

Nor is it enough to add the right number of electrons. Suppose the ten core electrons are put into a single Gaussian with exponent $2000$ bohr$^{-2}$. At $r=0.2$ bohr it has dropped by a factor $e^{-80}$, while the valence density is still rising towards its shell at $0.391$ bohr. Condition~(\ref{eq:slope}) fails. Each nucleus gains a maximum, but a shell of minima follows it, and then the old shell of maxima. On the axis this makes $1+2+2=5$ points per atom and, with the bond point, $2\times5+1=11$, which is the number found. The shell of minima has $m=1$ and contributes $-2$, so the atom's index is $1-2+2=1$. The Poincar\'e--Hopf sum is again 1, and again it gives no warning.

The correction thus rests on three conditions: a core that bonding hardly changes, bond points outside that core, and a core density steep enough to satisfy Eq.~(\ref{eq:slope}). A larger core, which leaves fewer electrons explicit, has to be checked anew on all three. The reference used here is itself limited. Its basis is incomplete, above all near the nucleus; it omits electron correlation, spin--orbit coupling and $f$ functions, and its density lacks the picture-change correction, which matters most near the nucleus. The numerical check compares critical points within this level of theory, not with experiment.

\section*{Computed results}
\begin{verbatim}
Zn atom, ECP: 3s at nucleus / 3s extreme; Laplacian of rho at nucleus; energy
  main basis: 0.0374; 29.272 bohr^-5; -225.2326 hartree
  coarse basis: 0.1095; -10.287 bohr^-5; -225.1815 hartree
Zn-Zn separation: 4.40 bohr; nuclei at z = +-2.20 bohr
Electrons: valence 38, all-electron 58
Zn atom energy, all-electron: -1792.8770 hartree
Zn2(2+) energy: ECP -449.7568, all-electron -3585.0437 hartree
Core fit: 13 Gaussians, charge 10.00000 electrons
Core fit exponents: 4.0 to 51420 bohr^-2
Largest core fit error where core > 0.1 bohr^-3: 2.28 %
Atomic valence shell maximum: r = 0.391 bohr, rho = 8.499 bohr^-3
Atom: r (bohr); valence, fitted core, sum, all-electron (bohr^-3)
  0.00  0.00164  20154.11822  20154.11986  20435.66198
  0.05  0.06228  1039.82259  1039.88487  1070.83789
  0.10  0.64836  234.09123  234.73959  258.11571
  0.20  4.17186  69.82623  73.99809  75.62544
  0.30  7.49211  13.23204  20.72415  19.12087
  0.50  7.40461  0.34980  7.75441  7.50575
  1.00  0.91785  0.00005  0.91790  0.92282
  2.00  0.03162  0.00000  0.03162  0.03192
Molecule, valence: 7 axial points, Hopf sum 1, circles (z>=0) 1
  z = 0.00000 bohr, signature -1, rho = 0.06157 bohr^-3
  z = 1.80878 bohr, signature -3, rho = 8.60851 bohr^-3
  z = 2.20027 bohr, signature +3, rho = 0.00161 bohr^-3
  z = 2.59115 bohr, signature -3, rho = 8.47905 bohr^-3
Molecule, corrected: 3 axial points, Hopf sum 1, circles (z>=0) 0
  z = 0.00000 bohr, signature -1, rho = 0.06157 bohr^-3
  z = 2.20000 bohr, signature -3, rho = 20154.11983 bohr^-3
Molecule, all-electron: 3 axial points, Hopf sum 1, circles (z>=0) 0
  z = -0.00000 bohr, signature -1, rho = 0.06193 bohr^-3
  z = 2.20000 bohr, signature -3, rho = 20430.92568 bohr^-3
Valence circle: radius 0.3697 bohr, |z| = 2.3270 bohr
Smallest core/valence slope ratio (r = 0.01-0.8 bohr): 9.17
Midpoint, valence: rho 0.06157 bohr^-3, Laplacian 0.05213 bohr^-5
Midpoint, corrected: rho 0.06157 bohr^-3, Laplacian 0.05213 bohr^-5
Midpoint, all-electron: rho 0.06193 bohr^-3, Laplacian 0.05137 bohr^-5
Fitted core density at midpoint: 6.8e-12 bohr^-3
Compact core, exponent 2000 bohr^-2: 11 axial points, Hopf sum 1
\end{verbatim}
